# Why a metal–semiconductor pair does not fix its Schottky barrier

**Q.** I need the barrier of NiSi₂ on n-type Si(111). The metal has a work function and silicon has an electron affinity, so I subtract. If the Fermi level is pinned, I use a pinning rule with bulk parameters. Either way, two materials give one number. What else could enter?

**A.** The arrangement of atoms where they meet. Let \(V\) be the electrostatic potential energy of an electron, averaged parallel to the interface and smoothed over the layer periods of the crystals. It tends to constants \(V_m\) in the metal and \(V_s\) in the semiconductor. For now, ignore the slow band bending due to doping. The n-type barrier is \(\Phi_n=E_c-E_F\), with the conduction edge \(E_c\) taken just beyond the interface region. Adding and subtracting the two averages gives

\[
\Phi_n=(E_c-V_s)-(E_F-V_m)+(V_s-V_m).
\]

The first two brackets are bulk properties at a given strain. The third is not.

**Q.** Could the third bracket be a bulk property in disguise?

**A.** Poisson's equation shows what sets it. Let \(n(z)\) be the smoothed density of excess electrons, counting all charge, with \(z\) pointing from metal to semiconductor. The charge density is \(-en\), and \(V=-e\phi\), where \(\phi\) is the electric potential. Since \(\phi''=en/\varepsilon_0\),

\[
V''=-\frac{e^2}{\varepsilon_0}\,n .
\]

The constant is \(\varepsilon_0\), without a dielectric constant, because \(n\) already contains the screening charge. With no field deep in the metal, one integration gives

\[
V'(z)=-\frac{e^2}{\varepsilon_0}Q(z),\qquad Q(z)=\int_{-\infty}^{z}n\,dz' .
\]

Integrate again, by parts. The interface is neutral overall, so \(Q\) vanishes on both sides and the boundary term \(zQ\) drops out:

\[
V_s-V_m=-\frac{e^2}{\varepsilon_0}\int Q\,dz=+\frac{e^2}{\varepsilon_0}\int z\,n\,dz .
\]

Electrons moved towards the semiconductor raise its bands. For two structures of the same pair, with equal bulk strain, the bulk brackets cancel:

\[
\Phi_n^B-\Phi_n^A=\frac{e^2}{\varepsilon_0 S}\,\Delta p,\qquad
\Delta p=S\int z\,(n_B-n_A)\,dz ,
\]

where \(S\) is the area of an interface cell. The bulk materials still matter, but they leave this dipole open.

**Q.** Different structures may expose different facets, with different work functions. Perhaps I merely need the right facet.

**A.** That is why NiSi₂ is a useful case. In type A the silicide has the orientation of the silicon. In type B it is turned by 180° about the interface normal. Turning a free (111) surface about its own normal cannot change its work function. Subtracting the same affinity therefore predicts the same barrier, as does any pinning rule whose inputs are this work function and bulk data. Measured n-type barriers are nevertheless roughly 0.65 eV for type A and 0.79 eV for type B.

**Q.** A difference of 0.14 eV must need a large rearrangement of charge.

**A.** It needs a small one. The silicon lattice constant is \(a_0=0.543\) nm, so \(S=\sqrt3\,a_0^2/4=0.1277\ \mathrm{nm^2}\). With \(e^2/\varepsilon_0=18.1\) eV nm,

\[
\Delta p=\frac{0.14\times0.1277}{18.1}=0.00099
\]

in electrons times nm. That equals 0.0042 electron moved through one Si–Si bond length, 0.235 nm. The figure is a net dipole; it does not say which atoms hold the charge.

**Q.** This shows that a dipole could explain the difference. Can a turn of the metal really create one?

**A.** A small model can answer that, though it cannot predict the NiSi₂ value. Take rows of sites with period 0.40 nm, layers 0.20 nm apart, and a sideways shift of one third of a period per layer. The cell area is 0.13 nm². A metal site has one orbital at −4.7 eV and one electron. A semiconductor site has a valence orbital at −6.9 eV, a conduction orbital at −2.3 eV, and two electrons.

Hopping reaches two layers and carries the factor \(\exp[-(d-d_0)/0.10\,\mathrm{nm}]\), where \(d\) is the distance and \(d_0=0.2404\) nm the shortest interlayer bond (rounding it to 0.24 nm raises both barriers below by about 7 meV). The amplitudes at \(d_0\), in eV, are:

- metal–metal and metal–valence: −0.6;
- valence–valence: +0.4;
- conduction–conduction: −0.4;
- from a metal or valence orbital to a conduction orbital: \(0.6\,\Delta z/d\), with \(\Delta z\) measured towards the latter.

The charged layers act on one another through the planar Poisson equation. Exchange, correlation and atomic relaxation are left out. Type B reverses the sideways shifts inside the metal but keeps its first layer, and so the nearest-layer bonds across the interface, in place.

**Q.** Does the free metal keep its work function in this model?

**A.** Yes. The turn changes the wave number \(k\) along the rows into \(-k\). All hopping amplitudes are real, so \(H(-k)=H(k)^*\). The energies agree, and the eigenvectors are complex conjugates with equal layer densities. The surface dipole is therefore unchanged.

I solved a film of 14 metal and 16 semiconductor layers by Newton iteration, with 16 values of \(k\) in half the zone and Gaussian smearing, with occupations \(\operatorname{erfc}(E/\sigma)\) for both spins together and \(\sigma=0.15\) eV. The gap is 1.52 eV. The work function of the free metal film is 4.584 eV in both orientations, and the affinity is 3.838 eV. Subtraction gives 0.746 eV for both contacts. The self-consistent barriers, read from the flat potential inside the semiconductor, are 0.630 eV for A and 0.685 eV for B.

**Q.** So subtraction misses both values, and it misses their difference. Can you see the dipole?

**A.** The last metal layer holds +0.0019 excess electron per cell in A and −0.0006 in B. The first semiconductor layer holds +0.0002 and +0.0027. Between these two layers, going from A to B amounts to moving 0.0025 electron by 0.20 nm towards the semiconductor. That alone would raise the barrier by

\[
\frac{18.1}{0.13}\times0.0025\times0.20=0.070\ \mathrm{eV}.
\]

The dipole sum over all layers gives 55 meV, equal to the difference read from the levels, so the other layers reduce the first estimate. With 20 metal layers the difference is still 55 meV. The difference is steadier than the barriers themselves. Using 13 or 15 metal layers raises both barriers by about 0.01 eV. Reducing the smearing to 0.04 eV lowers both by 0.04 eV in the 14-layer film. Over such changes the difference stays between 55 and 59 meV, and the work function moves by about 0.01 eV. Raising the smearing to 0.21 eV gives 53 meV, so the difference is good to a few meV.

**Q.** If the nearest bonds across the interface are the same, what feels the turn?

**A.** In this model, hopping to second layers. Suppose that it is removed everywhere. Write the hopping between adjacent metal layers as \(T=|T|e^{i\theta}\); the turn makes it \(T^*\). Number the metal layers \(j=0,1,2,\ldots\) away from the interface and multiply the orbital in layer \(j\) by \(e^{2ij\theta}\) or its inverse, according to the direction in which \(T\) is defined. Each link gains the phase that turns \(T^*\) back into \(T\). Layer 0 is unchanged, so its coupling to the semiconductor is unchanged too. The two Hamiltonians are equivalent and the barriers must agree. The numerical difference is indeed zero to the printed 0.00001 meV.

The links that matter are those across the interface. The turn replaces the metal block \(H_m(k)\) by \(H_m(k)^*\), its transpose, which leaves the diagonal Green's function element of layer 0 unchanged. A semiconductor coupled only to layer 0 therefore cannot feel the turn; the hop from metal layer 1 to the semiconductor is needed. Removing only the second-layer links across the interface makes the difference vanish, whereas removing only those inside the metal or only those inside the semiconductor leaves 54 and 55 meV. The argument also uses a metal with one orbital per site, and it does not identify the mechanism in NiSi₂.

**Q.** How much does 0.14 eV matter in a diode?

**A.** Consider thermionic emission over a barrier many \(kT\) high, where \(k\) now denotes Boltzmann's constant. For an isotropic mass \(m\), the current towards the semiconductor is

\[
J_0=\frac{2e}{h^3}\int v_z\,e^{-E/kT}\,d^3p ,
\]

with \(E\) measured from the Fermi level. The transverse momenta give \(2\pi mkT\). Because \(v_z\,dp_z=dE_z\), the remaining integral from \(\Phi_n\) upwards gives \(kT e^{-\Phi_n/kT}\). Hence

\[
J_0=A^{**}T^2e^{-\Phi_n/kT},
\]

where \(A^{**}=4\pi emk^2/h^3\) in this ideal case. For real silicon I use a rough effective value, 110 A/(cm² K²), the same for both contacts. At 300 K, \(kT=25.85\) meV, and the currents are \(1.2\times10^{-4}\) and \(5.3\times10^{-7}\) A/cm² for A and B. Their ratio is \(e^{0.14/0.02585}=225\). At 400 K, with the barriers held fixed, it is 58.

On p-type silicon the order reverses. The two barriers add up to the gap, 1.12 eV, so the p-type values are 0.47 eV for A and 0.33 eV for B.

**Q.** What if the contact contains both types?

**A.** Wide domains conduct in parallel. With 1 % A in B,

\[
J_0=0.01\,J_A+0.99\,J_B=1.7\times10^{-6}\ \mathrm{A/cm^2},
\]

which looks like a uniform barrier of 0.76 eV. Type A carries half the current when \(fJ_A=(1-f)J_B\), so its area fraction is \(f=1/(1+225)=0.44\,\%\).

Small domains behave differently. Take a doping \(N_D=10^{16}\ \mathrm{cm^{-3}}\) and a rough conduction-band density of states \(N_c=2.8\times10^{19}\ \mathrm{cm^{-3}}\). The bulk Fermi level lies \(\zeta=kT\ln(N_c/N_D)=0.205\) eV below the band edge. The bands of a B contact therefore bend by \(U=0.79-0.205=0.585\) eV at zero bias.

In the depleted layer \(E_c''=e^2N_D/\varepsilon\), with \(\varepsilon=11.7\,\varepsilon_0\). Zero slope at its edge \(W\) gives \(U=e^2N_DW^2/(2\varepsilon)\), so \(W=275\) nm. Now insert an A disk of radius \(R\), lower by \(\Delta=0.14\) eV. For a potential prescribed on a plane, Laplace's equation weights the disk by its solid angle divided by \(2\pi\). On the axis,

\[
E_c-E_F=\zeta+U\left(1-\frac zW\right)^2
-\Delta\left(1-\frac{z}{\sqrt{z^2+R^2}}\right).
\]

The slope at \(z=0\) is \(-2U/W+\Delta/R\). If it is positive, electrons meet a higher barrier inside the silicon. This pinch-off begins near

\[
R_c=\frac{\Delta W}{2U}=\frac{0.14\times275}{2\times0.585}=33\ \mathrm{nm}.
\]

The maxima on the axis are 0.735, 0.688 and 0.650 eV for radii of 5, 15 and 50 nm. The formula assumes an isolated disk, \(R\ll W\), and an unchanged depletion charge. These values are for zero bias. Since \(W\propto\sqrt U\), \(R_c\propto U^{-1/2}\): a forward bias of 0.3 V reduces \(U\) to 0.285 eV and raises \(R_c\) to 47 nm.

**Q.** Which neglected effects could spoil the comparison of real contacts?

**A.** At this doping, the largest ones I estimated are mostly common to A and B. An electron at distance \(z\) from the metal has image energy \(-e^2/(16\pi\varepsilon z)\). Adding the field term \(-eFz\) and setting the derivative to zero gives a lowering \(\sqrt{e^3F/(4\pi\varepsilon)}\). With the interface fields \(F=2U/(eW)\), 0.037 and 0.043 MV/cm, it is 21 meV for A and 23 meV for B.

Tunnelling, estimated separately by integrating WKB transmission through the parabolic barriers with a mass of 0.26 electron masses, multiplies the currents by 1.49 and 1.55. These factors belong to a sharp barrier top; through the top rounded by the image force, the same estimate gives about 1.2 for both. WKB also omits quantum reflection, which lowers the current, and an effective \(A^{**}\) is meant to absorb such factors. In either estimate the factor is nearly the same for A and B. An error of a factor 2 in a common \(A^{**}\) shifts each inferred barrier by \(kT\ln2=18\) meV and leaves their difference alone.

Among the effects estimated here, a non-uniform interface disturbs the comparison most: 1 % of wide A domains already moves the apparent B barrier by 30 meV. Heavy doping is a second limit, because tunnelling can then take over.

**Q.** Then what should I calculate from first principles?

**A.** Relax each interface structure separately and extract \(V_s-V_m\) from each. Combine it with bulk levels computed at the same strain. A correction to the silicon band edge, such as one for an underestimated gap, enters both barriers equally and cancels in their difference if the densities are held fixed. The dipole does not cancel. To resolve 10 meV, its error must stay below about \(0.00099\times10/140=0.00007\) electron nm per cell. And the result should be labelled with the interface structure as well as the two materials.
